# Flexural Gruneisen parameter and negative thermal expansion of a flat membrane: a program that tests the result

```python
"""Flexural Gruneisen parameter and negative thermal expansion of a membrane.

Result under test: gamma = -d ln(omega)/d ln(A) = -B/(2 D q^2) at leading order,
and areal expansion alpha = -(1/(2 D A)) * sum_q c_q/q^2 at zero tension.
D bending stiffness, B area modulus, q wavevector, A area, c_q heat capacity
of a mode, rho mass per area. Lattice tests use reduced units; the example SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

# ---- Gruneisen parameter from frozen waves on a triangular spring lattice ----
N_ROW = 60
Q_LAT = 4 * np.pi / (np.sqrt(3) * N_ROW)      # wavevector at unit bond length
CELL = np.sqrt(3) / 2                         # cell area at unit bond length


def lattice_energy(u, ln_area, spring, p):
    """Energy per site of wave amplitude u; bending stiffness = exp(p*ln_area)."""
    a = np.exp(ln_area / 2)
    g = (4 / 9) * np.exp(p * ln_area) * CELL * a**2 / a**4
    h = u * np.cos(2 * np.pi * np.arange(N_ROW) / N_ROW)
    up, down = np.roll(h, -1) - h, np.roll(h, 1) - h
    stretch = sum((np.sqrt(a**2 + d**2) - 1)**2 for d in (up, down, 0 * h))
    return np.mean(0.5 * spring * stretch + 0.5 * g * (2 * (up + down))**2)


def lattice_w2(ln_area, spring, p, u=1e-3):
    """Squared frequency times site mass from the energy of a frozen wave."""
    return 4 * (lattice_energy(u, ln_area, spring, p)
                - lattice_energy(0, ln_area, spring, p)) / u**2


def lattice_gamma(ln_area, spring, p, d=1e-6):
    return -0.5 * np.log(lattice_w2(ln_area + d, spring, p)
                         / lattice_w2(ln_area - d, spring, p)) / (2 * d)


def lattice_modulus(spring, d=1e-3):
    return (lattice_energy(0, d, spring, 0) + lattice_energy(0, -d, spring, 0)
            - 2 * lattice_energy(0, 0, spring, 0)) / (d**2 * CELL)


assert abs(lattice_w2(0, 10.0, 0) / (CELL * Q_LAT**4) - 1) < 5e-3
B_stiff = lattice_modulus(10.0)
gamma_stiff = lattice_gamma(0, 10.0, 0)
gamma_stiff_formula = -B_stiff / (2 * Q_LAT**2)
assert abs(gamma_stiff / gamma_stiff_formula - 1) < 5e-3
# Soft springs expose the order-one remainder (1-p)/2.
B_soft = lattice_modulus(0.05)
soft = {}
for p in (0.0, 1.0, 3.0):
    soft[p] = lattice_gamma(0, 0.05, p)
    assert abs(soft[p] - (-B_soft / (2 * Q_LAT**2) + (1 - p) / 2)) < 5e-3
# A pre-stretched lattice has a finite tension, which limits gamma.
pre, d = 0.002, 1e-5
s_pre = (lattice_energy(0, pre + d, 10.0, 0)
         - lattice_energy(0, pre - d, 10.0, 0)) / (2 * d * CELL * np.exp(pre))
gamma_pre = lattice_gamma(pre, 10.0, 0)
gamma_pre_formula = -B_stiff / (2 * (Q_LAT**2 + s_pre))
assert abs(gamma_pre / gamma_pre_formula - 1) < 1e-2

# ---- Mean frame strain of one ripple coupled to a fluctuating frame ----------
# Reduced units: area = D = q = 1, B = 4, kT = 0.3, applied tension 0.5.
amp = np.linspace(-4, 4, 801)[:, None]
eps = np.linspace(-12, 4, 1601)[None, :]
energy = 0.5 * amp**2 + 2.0 * (eps + 0.5 * amp**2)**2 - 0.5 * eps
weight = np.exp(-energy / 0.3)
strain_quadrature = np.sum(eps * weight) / np.sum(weight)
strain_formula = 0.5 / 4 - 0.3 / (2 * (1 + 0.5))
assert abs(strain_quadrature - strain_formula) < 1e-5

# ---- Area hidden by a gentle ripple -----------------------------------------
phase = 2 * np.pi * np.arange(200) / 200
slope2 = 0.03**2 * (np.sin(phase)[:, None]**2 + np.sin(phase)[None, :]**2)
hidden_true = np.mean(np.sqrt(1 + slope2) - 1)
assert abs(hidden_true / (0.5 * np.mean(slope2)) - 1) < 2e-3

# ---- Worked example: rough values typical of graphene -----------------------
kB, hbar, eV = const.k, const.hbar, const.e
D, B, mu, rho = 1.5 * eV, 200.0, 150.0, 7.6e-7
cell_area, L, T = 0.0524e-18, 5e-9, 300.0
gamma_in = 2.0
qD = np.sqrt(4 * np.pi / cell_area)
q1 = 2 * np.pi / L


def modes(side):
    """Wavevectors of a periodic square inside the Debye disc, without q=0."""
    m = int(qD * side / (2 * np.pi)) + 1
    n = np.arange(-m, m + 1)
    q = 2 * np.pi / side * np.hypot(n[:, None], n[None, :]).ravel()
    return q[(q > 0) & (q <= qD)]


def omega(q, tension=0.0):
    return np.sqrt((D * q**4 + tension * q**2) / rho)


def heat(x):
    """Heat capacity of an oscillator in units of kB; x = hbar*omega/kT."""
    return (x / 2 / np.sinh(x / 2))**2


def alpha_sum(side, temp):
    q = modes(side)
    c = kB * heat(hbar * omega(q) / (kB * temp))
    return -np.sum(c / q**2) / (2 * D * side**2)


q_set = modes(L)


def gibbs(tension, temp):
    """Free energy per area at fixed tension."""
    x = hbar * omega(q_set, tension) / (kB * temp)
    return (kB * temp * np.sum(np.log(2 * np.sinh(x / 2))) / L**2
            - tension**2 / (2 * B))


def strain(tension, temp, ds=1e-3):
    return -(gibbs(tension + ds, temp) - gibbs(tension - ds, temp)) / (2 * ds)


def ripple_strain(temp):
    """Minus the hidden area, from quantum mean-square heights."""
    w = omega(q_set)
    h2 = hbar / (2 * rho * L**2 * w) / np.tanh(hbar * w / (2 * kB * temp))
    return -0.5 * np.sum(q_set**2 * h2)


alpha = alpha_sum(L, T)
alpha_gibbs = (strain(0, T + 1) - strain(0, T - 1)) / 2
alpha_ripple = (ripple_strain(T + 1) - ripple_strain(T - 1)) / 2
assert abs(alpha_gibbs / alpha - 1) < 1e-3
assert abs(alpha_ripple / alpha - 1) < 1e-3

# Continuum closed form, checked by quadrature and by the explicit mode sum.


def g(x):
    return x / np.expm1(x) - np.log(-np.expm1(-x))


q0 = 2 * np.sqrt(np.pi) / L
x0, x1 = (hbar * omega(q) / (kB * T) for q in (q0, qD))
prefactor = kB / (8 * np.pi * D)
alpha_closed = -prefactor * (g(x0) - g(x1))
integral = quad(lambda t: heat(hbar * omega(np.exp(t)) / (kB * T)),
                np.log(q0), np.log(qD))[0]
assert abs(-kB / (4 * np.pi * D) * integral / alpha_closed - 1) < 1e-7
assert abs(alpha_closed / alpha - 1) < 0.12     # discrete modes in a small sheet
growth = alpha_sum(40e-9, T) - alpha_sum(20e-9, T)
growth_formula = -kB * np.log(2) / (4 * np.pi * D)
assert abs(growth / growth_formula - 1) < 0.03

# Ripples soften the modulus that a frame feels. This is the harmonic value;
# coupling between ripples, left out here, makes the softening weaker.
B_frame = 2e-2 / (strain(1e-2, T) - strain(-1e-2, T))
B_frame_formula = 1 / (1 / B + kB * T * np.sum(q_set**-4.0) / (2 * L**2 * D**2))
assert abs(B_frame / B_frame_formula - 1) < 0.03
frame_tension = -B_frame * alpha * 10.0

# ---- Sizes of neglected effects ---------------------------------------------
# In-plane branches: longitudinal and transverse sound up to the Debye disc.
speeds = [np.sqrt((B + mu) / rho), np.sqrt(mu / rho)]
heat_in = sum(quad(lambda y: 2 * y * heat(hbar * v * qD * y / (kB * T)),
                   1e-9, 1)[0] for v in speeds)
alpha_in = gamma_in * kB * heat_in / (B * cell_area)
c_set = kB * heat(hbar * omega(q_set) / (kB * T))
alpha_offset = 0.5 * np.sum(c_set) / (B * L**2)
x_half = hbar * omega(qD / 2) / (kB * T)
edge_share = (g(x_half) - g(x1)) / (g(x0) - g(x1))
assert alpha < 0 < alpha_in and alpha + alpha_in + alpha_offset < 0

# Lowest-order stiffening of a ripple by the others in an infinite sheet, which
# overstates the effect in the small periodic sheet: the integral over k of
# sin^4(angle)/|q+k|^4 /(2 pi)^2 at q=1, with k = -cos(t) + sin(t)*tan(f).
loop = 2 * dblquad(lambda f, t: np.sin(t) * np.cos(f)
                   * (np.sin(t) * np.sin(f) - np.cos(t) * np.cos(f)),
                   0, np.pi, lambda t: np.pi / 2 - t,
                   lambda t: np.pi / 2)[0] / (4 * np.pi**2)
assert abs(loop - 3 / (16 * np.pi)) < 1e-7
Y = 4 * mu * B / (B + mu)


def qstar2(temp):
    return loop * kB * temp * Y / D**2


def stiffened_strain(temp):
    e = hbar * omega(q_set) / np.expm1(hbar * omega(q_set) / (kB * temp))
    return -np.sum(e / (q_set**2 + qstar2(temp))) / (2 * D * L**2)


alpha_stiff = (stiffened_strain(T + 1) - stiffened_strain(T - 1)) / 2

# ---- Output -----------------------------------------------------------------
print("LATTICE TESTS (reduced units)")
print(f"gamma, stiff springs: lattice {gamma_stiff:.2f}, "
      f"-B/(2Dq^2) {gamma_stiff_formula:.2f}")
print(f"soft springs, -B/(2Dq^2) = {-B_soft / (2 * Q_LAT**2):.4f}")
for p, value in soft.items():
    print(f"  gamma on lattice for p = {p:.0f}: {value:.4f}")
print(f"gamma under tension: lattice {gamma_pre:.2f}, "
      f"formula {gamma_pre_formula:.2f}")
print(f"mean frame strain: quadrature {strain_quadrature:.6f}, "
      f"formula {strain_formula:.6f}")
print("EXAMPLE INPUTS (rough, graphene-like)")
print(f"D = {D / eV:.2f} eV = {D:.4e} J; B = {B:.0f} N/m; mu = {mu:.0f} N/m")
print(f"rho = {rho:.2e} kg/m^2; cell area = {cell_area * 1e18:.4f} nm^2")
print(f"side L = {L * 1e9:.1f} nm; T = {T:.0f} K; assumed in-plane "
      f"gamma = {gamma_in:.1f}")
print("EXAMPLE RESULTS")
print(f"longest wave q1 = {q1 * 1e-9:.4f} 1/nm; Debye qD = {qD * 1e-9:.3f} 1/nm")
print(f"sqrt(B/D) = {np.sqrt(B / D) * 1e-9:.2f} 1/nm")
print(f"D*q1^2 = {D * q1**2:.4f} N/m")
print(f"gamma(q1) = {-B / (2 * D * q1**2):.1f}; "
      f"gamma(qD) = {-B / (2 * D * qD**2):.3f}")
print(f"flexural modes in sum = {len(q_set)}; cells = {L**2 / cell_area:.1f}")
print(f"areal alpha, mode sum = {alpha * 1e6:.3f} 1e-6/K")
print(f"areal alpha, free-energy differences = {alpha_gibbs * 1e6:.3f} 1e-6/K")
print(f"areal alpha, ripple amplitudes = {alpha_ripple * 1e6:.3f} 1e-6/K")
print(f"linear alpha = {alpha / 2 * 1e6:.3f} 1e-6/K")
print(f"hidden area at T, with zero-point part = {-ripple_strain(T) * 100:.4f} %")
print(f"q0 = {q0 * 1e-9:.4f} 1/nm; x0 = {x0:.5f}; x1 = {x1:.3f}")
print(f"g(x0) = {g(x0):.4f}; g(x1) = {g(x1):.4f}; "
      f"k/(8 pi D) = {prefactor * 1e6:.4f} 1e-6/K")
print(f"areal alpha, closed form = {alpha_closed * 1e6:.3f} 1e-6/K")
for temp in (3.0, 30.0, 100.0):
    print(f"areal alpha at {temp:.0f} K = {alpha_sum(L, temp) * 1e6:.3f} 1e-6/K")
for side in (10e-9, 20e-9, 40e-9):
    print(f"areal alpha, harmonic, L = {side * 1e9:.0f} nm: "
          f"{alpha_sum(side, T) * 1e6:.3f} 1e-6/K")
print(f"change on doubling L: sum {growth * 1e6:.3f}, "
      f"formula {growth_formula * 1e6:.3f} 1e-6/K")
print(f"harmonic modulus felt by frame, no ripple coupling = {B_frame:.1f} N/m "
      f"(classical formula {B_frame_formula:.1f})")
print(f"initial tension, rigid frame, 10 K heating, estimated from fixed-tension averages = {frame_tension:.4f} N/m")
print("NEGLECTED EFFECTS")
print(f"in-plane modes add {alpha_in * 1e6:.3f} 1e-6/K (areal)")
print(f"order-one term with p = 0 adds {alpha_offset * 1e6:.3f} 1e-6/K (areal)")
print(f"share of closed form from q > qD/2 = {edge_share * 100:.1f} %")
print(f"Y = {Y:.1f} N/m; q* = {np.sqrt(qstar2(T)) * 1e-9:.4f} 1/nm; "
      f"2 pi/q* = {2 * np.pi / np.sqrt(qstar2(T)) * 1e9:.2f} nm")
print(f"areal alpha, lowest-order infinite-sheet stiffening (overstated) = "
      f"{alpha_stiff * 1e6:.3f} 1e-6/K")
print("ALL CHECKS PASSED")
```

Printed output:

```
LATTICE TESTS (reduced units)
gamma, stiff springs: lattice -295.92, -B/(2Dq^2) -296.15
soft springs, -B/(2Dq^2) = -1.4807
  gamma on lattice for p = 0: -0.9821
  gamma on lattice for p = 1: -1.4821
  gamma on lattice for p = 3: -2.4821
gamma under tension: lattice -135.42, formula -135.60
mean frame strain: quadrature 0.025000, formula 0.025000
EXAMPLE INPUTS (rough, graphene-like)
D = 1.50 eV = 2.4033e-19 J; B = 200 N/m; mu = 150 N/m
rho = 7.60e-07 kg/m^2; cell area = 0.0524 nm^2
side L = 5.0 nm; T = 300 K; assumed in-plane gamma = 2.0
EXAMPLE RESULTS
longest wave q1 = 1.2566 1/nm; Debye qD = 15.486 1/nm
sqrt(B/D) = 28.85 1/nm
D*q1^2 = 0.3795 N/m
gamma(q1) = -263.5; gamma(qD) = -1.735
flexural modes in sum = 480; cells = 477.1
areal alpha, mode sum = -12.499 1e-6/K
areal alpha, free-energy differences = -12.499 1e-6/K
areal alpha, ripple amplitudes = -12.499 1e-6/K
linear alpha = -6.250 1e-6/K
hidden area at T, with zero-point part = 0.4328 %
q0 = 0.7090 1/nm; x0 = 0.00720; x1 = 3.434
g(x0) = 5.9341; g(x1) = 0.1473; k/(8 pi D) = 2.2858 1e-6/K
areal alpha, closed form = -13.228 1e-6/K
areal alpha at 3 K = -2.272 1e-6/K
areal alpha at 30 K = -7.565 1e-6/K
areal alpha at 100 K = -10.316 1e-6/K
areal alpha, harmonic, L = 10 nm: -15.657 1e-6/K
areal alpha, harmonic, L = 20 nm: -18.831 1e-6/K
areal alpha, harmonic, L = 40 nm: -21.998 1e-6/K
change on doubling L: sum -3.167, formula -3.169 1e-6/K
harmonic modulus felt by frame, no ripple coupling = 118.2 N/m (classical formula 118.3)
initial tension, rigid frame, 10 K heating, estimated from fixed-tension averages = 0.0148 N/m
NEGLECTED EFFECTS
in-plane modes add 1.552 1e-6/K (areal)
order-one term with p = 0 adds 0.501 1e-6/K (areal)
share of closed form from q > qD/2 = 17.9 %
Y = 342.9 N/m; q* = 1.2114 1/nm; 2 pi/q* = 5.19 nm
areal alpha, lowest-order infinite-sheet stiffening (overstated) = -8.571 1e-6/K
ALL CHECKS PASSED
```
